# Thickness-averaged density of states of a hard-wall film: a numerical check

```python
"""Thickness average of the density of states (DOS) of a hard-wall film.

Result under test: at fixed energy E, averaging the film DOS per area over a
thickness window of one half wavelength pi/k centred at L0 gives
    L0*g3 - g2/2,
g2 = DOS per area of one two-dimensional subband, g3 = bulk DOS per volume,
k = bulk wave number at E. Spin is included. Units: eV and nm.
A "step" below means one g2, so the result reads k*L0/pi - 1/2 steps.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import norm

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m_e, eV nm^2

# Example inputs: rough typical values for a degenerate indium oxide channel
mass = 0.2            # electron masses
L0 = 5.0              # nm
E0 = 0.4              # eV above the bulk band edge
barrier = 3.0         # eV, wall height
alpha = 0.4           # 1/eV, nonparabolicity
mobility = 50.0       # cm2/Vs
temperature = 300.0   # K
permittivity = 9.0    # relative
roughness = 0.3       # nm, rms thickness variation


def wave_number(energy):
    return np.sqrt(mass * energy / KIN)


def window(centre, width, samples=400):
    """Midpoints of equal thickness intervals that fill the window."""
    return centre + width * ((np.arange(samples) + 0.5) / samples - 0.5)


def film_count(thickness, energy, wall):
    """Number of levels below energy, from the signs of the pivots of the
    finite-difference Hamiltonian; all thicknesses are treated at once."""
    n = 400
    spacing = thickness / (n + 1 if wall == "hard" else n)
    hop = KIN / mass / spacing**2
    if wall == "finite":
        potential = np.r_[np.full(300, barrier), np.zeros(n),
                          np.full(300, barrier)]
    else:
        potential = np.zeros(n)
    diagonal = 2 * hop[None, :] + potential[:, None]
    if wall == "zero slope":
        diagonal[0] -= hop
        diagonal[-1] -= hop
    pivot = diagonal[0] - energy
    count = (pivot < 0).astype(int)
    for row in diagonal[1:]:
        pivot = row - energy - hop**2 / pivot
        count += pivot < 0
    return count


k0 = wave_number(E0)
half_wave = np.pi / k0
x0 = k0 * L0 / np.pi
g2 = mass / (2 * np.pi * KIN)
g3 = g2 * k0 / np.pi

# Two- and three-dimensional DOS against counts of plane waves in a large box
for dim, radius, formula in ((2, 400, g2), (3, 60, g3)):
    axis = np.arange(-int(1.1 * radius), int(1.1 * radius) + 1)**2
    square = axis[:, None] + axis[None, :]
    if dim == 3:
        square = square[:, :, None] + axis[None, None, :]
    shell = np.sum((square > 0.9 * radius**2) & (square <= 1.1 * radius**2))
    side = 2 * np.pi * radius / k0
    counted = 2 * shell / side**dim / (0.2 * E0)
    assert abs(counted / formula - 1) < 0.01   # finite box and energy shell

# Main result, from levels of the discretized film
for energy, centre in ((E0, L0), (0.15, 4.0), (1.1, 3.0)):
    k = wave_number(energy)
    mean = film_count(window(centre, np.pi / k), energy, "hard").mean()
    assert abs(mean - (k * centre / np.pi - 0.5)) < 0.005
    if energy == E0:
        hard_mean = mean

# Windows that are not whole numbers of half wavelengths: error bound 1/(8w)
worst = {}
for w in (1.5, 2.3):
    errors = []
    for centre in L0 + half_wave * np.arange(40) / 40:
        mean = film_count(window(centre, w * half_wave), E0, "hard").mean()
        errors.append(abs(mean - (k0 * centre / np.pi - 0.5)))
    worst[w] = max(errors)
    assert worst[w] < 1 / (8 * w) + 0.005      # thickness sampling error
assert worst[1.5] > 0.9 / (8 * 1.5)            # the bound is nearly reached

# The offset follows the boundary condition
neumann_mean = film_count(window(L0, half_wave), E0, "zero slope").mean()
assert abs(neumann_mean - (x0 + 0.5)) < 0.005
ring_counts = []
for length in window(L0, 2 * half_wave, 200):
    n = 120
    hop = KIN / mass / (length / n)**2
    shift = np.roll(np.eye(n), 1, axis=0)
    ring = hop * (2 * np.eye(n) - shift - shift.T)
    ring_counts.append(np.sum(np.linalg.eigvalsh(ring) < E0))
ring_mean = np.mean(ring_counts)
assert abs(ring_mean - x0) < 0.02              # coarse grid, paired levels

# Local DOS near one wall, and its integrated deficit
for z in (0.2, 0.9, 3.1):
    modes = quad(lambda q: np.sin(q * z)**2, 0, k0)[0]
    local = g2 * 2 / np.pi * modes
    derived = g3 * (1 - np.sin(2 * k0 * z) / (2 * k0 * z))
    assert abs(local - derived) < 1e-9
near = quad(lambda u: np.sinc(u / np.pi), 0, 1)[0]
far = quad(lambda u: 1 / u, 1, np.inf, weight="sin", wvar=1)[0]
wall_deficit = g3 * (near + far) / (2 * k0)
assert abs(wall_deficit / (g2 / 4) - 1) < 1e-5


# Gaussian thickness distribution: sum of step probabilities against series
def gaussian_mean(sigma):
    return norm.sf((np.arange(1, 60) * half_wave - L0) / sigma).sum()


j = np.arange(1, 80)
for sigma in (roughness, 0.8):
    waves = np.sin(2 * j * k0 * L0) * np.exp(-2 * (j * k0 * sigma)**2)
    series = x0 - 0.5 + np.sum(waves / (np.pi * j))
    assert abs(series - gaussian_mean(sigma)) < 1e-7
# rms variation that cuts the leading wave to 5 percent of the half step
sigma_needed = np.sqrt(np.log(1 / (np.pi * 0.025)) / 2) / k0

# Finite walls, same mass inside and outside
finite_mean = film_count(window(L0, half_wave), E0, "finite").mean()
finite_gain = 2 / np.pi * np.arcsin(np.sqrt(E0 / barrier))
assert abs(finite_mean - (x0 - 0.5 + finite_gain)) < 0.01


# Nonparabolic band: energy derivatives of state counts
def k_nonpar(energy):
    return np.sqrt(mass * energy * (1 + alpha * energy) / KIN)


def areal_states(thickness, energy):
    k_sub = np.arange(1, 30)[:, None] * np.pi / thickness
    return np.maximum(k_nonpar(energy)**2 - k_sub**2, 0).sum(0) / (2 * np.pi)


de = 1e-4
up, down = E0 + de, E0 - de
thick = window(L0, np.pi / k_nonpar(E0), 4000)
np_film = np.mean(areal_states(thick, up) - areal_states(thick, down)) / (2*de)
np_bulk = (k_nonpar(up)**3 - k_nonpar(down)**3) / (3 * np.pi**2) / (2 * de)
np_step = (k_nonpar(up)**2 - k_nonpar(down)**2) / (2 * np.pi) / (2 * de)
assert abs(np_film - (L0 * np_bulk - np_step / 2)) < 0.005 * np_step
assert abs(np_step / g2 - (1 + 2 * alpha * E0)) < 1e-5

# Temperature: DOS weighted with minus the slope of the Fermi function
kT = const.k * temperature / const.e


def thermal_steps(thickness):
    edges = KIN / mass * (np.arange(1, 30)[:, None] * np.pi / thickness)**2
    return (1 / (1 + np.exp((edges - E0) / kT))).sum(0)


thermal_fixed = thermal_steps(np.array([L0]))[0]
thermal_mean = thermal_steps(window(L0, half_wave)).mean()
assert abs(thermal_mean - (x0 - 0.5)) < 0.05   # window fits only one energy

# Lifetime broadening and band bending (order of magnitude)
broadening = const.hbar / (mass * const.m_e * mobility * 1e-4)   # eV
density = k0**3 / (3 * np.pi**2)                                 # nm^-3
dead_layer = g2 * E0 / 4 / density                              # nm per wall
eps = permittivity * const.epsilon_0 / const.e * 1e-9            # e/(V nm)
bending = density * dead_layer**2 / (2 * eps)                    # eV
edges = KIN / mass * (np.arange(1, 4) * np.pi / L0)**2
fixed_count = film_count(np.array([L0]), E0, "hard")[0]
average = L0 * g3 - g2 / 2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("mass", mass, "m_e")
show("mean thickness L0", L0, "nm")
show("energy E", E0, "eV")
show("wave number k", k0, "1/nm")
show("half wavelength = window width", half_wave, "nm")
show("window lower end", L0 - half_wave / 2, "nm")
show("window upper end", L0 + half_wave / 2, "nm")
show("second subband enters at thickness", 2 * half_wave, "nm")
show("third subband enters at thickness", 3 * half_wave, "nm")
for number, edge in enumerate(edges, 1):
    show(f"subband edge {number} at L0", edge, "eV")
show("one step g2", g2, "1/(eV nm2)")
show("bulk DOS g3", g3, "1/(eV nm3)")
show("bulk part L0*g3", L0 * g3, "1/(eV nm2)")
show("half step g2/2", g2 / 2, "1/(eV nm2)")
show("half step g2/2, converted", g2 / 200, "1/(eV A2)")
show("averaged film DOS", average, "1/(eV nm2)")
show("averaged film DOS, converted", average / 100, "1/(eV A2)")
show("bulk part in steps", x0)
show("film at exactly L0, in steps", fixed_count)
show("average by formula, in steps", x0 - 0.5)
show("average from discretized film, in steps", hard_mean)
show("same, zero-slope walls", neumann_mean)
show("same, periodic closure", ring_mean)
show("half step / bulk part", 50 / x0, "percent", 3)
show("worst error, 1.5 half wavelengths, steps", worst[1.5], "", 3)
show("bound for 1.5 half wavelengths, steps", 1 / 12, "", 3)
show("worst error, 2.3 half wavelengths, steps", worst[2.3], "", 3)
show("bound for 2.3 half wavelengths, steps", 1 / (8 * 2.3), "", 3)
show("deficit per wall, in steps", wall_deficit / g2)
show("missing thickness per wall at E", wall_deficit / g3, "nm")
show("rms roughness", roughness, "nm")
show("average with this roughness, steps", gaussian_mean(roughness))
show("average with 0.8 nm rms, steps", gaussian_mean(0.8))
show("rms needed for 5 percent of half step", sigma_needed, "nm", 3)
show("wall height", barrier, "eV")
show("finite-wall gain by formula, steps", finite_gain, "", 3)
show("finite-wall average, discretized, steps", finite_mean)
show("nonparabolicity", alpha, "1/eV")
show("nonparabolic step / parabolic step", np_step / g2)
show("nonparabolic k / parabolic k", k_nonpar(E0) / k0)
show("mobility", mobility, "cm2/Vs")
show("lifetime broadening hbar/tau", broadening, "eV", 3)
show("temperature", temperature, "K")
show("thermal energy kT", kT, "eV", 3)
show("thermal DOS at exactly L0, steps", thermal_fixed)
show("thermal DOS averaged over window, steps", thermal_mean)
show("bulk carrier density", density * 1e21, "1/cm3", 3)
show("electron-poor layer per wall", dead_layer, "nm", 3)
show("relative permittivity", permittivity)
show("band bending, order of magnitude", bending, "eV", 2)
print("OK")
```

Printed output:

```
mass: 0.2 m_e
mean thickness L0: 5 nm
energy E: 0.4 eV
wave number k: 1.449 1/nm
half wavelength = window width: 2.168 nm
window lower end: 3.916 nm
window upper end: 6.084 nm
second subband enters at thickness: 4.336 nm
third subband enters at thickness: 6.504 nm
subband edge 1 at L0: 0.07521 eV
subband edge 2 at L0: 0.3008 eV
subband edge 3 at L0: 0.6769 eV
one step g2: 0.8355 1/(eV nm2)
bulk DOS g3: 0.3854 1/(eV nm3)
bulk part L0*g3: 1.927 1/(eV nm2)
half step g2/2: 0.4177 1/(eV nm2)
half step g2/2, converted: 0.004177 1/(eV A2)
averaged film DOS: 1.509 1/(eV nm2)
averaged film DOS, converted: 0.01509 1/(eV A2)
bulk part in steps: 2.306
film at exactly L0, in steps: 2
average by formula, in steps: 1.806
average from discretized film, in steps: 1.808
same, zero-slope walls: 2.808
same, periodic closure: 2.31
half step / bulk part: 21.7 percent
worst error, 1.5 half wavelengths, steps: 0.0813
bound for 1.5 half wavelengths, steps: 0.0833
worst error, 2.3 half wavelengths, steps: 0.0438
bound for 2.3 half wavelengths, steps: 0.0543
deficit per wall, in steps: 0.25
missing thickness per wall at E: 0.542 nm
rms roughness: 0.3 nm
average with this roughness, steps: 1.987
average with 0.8 nm rms, steps: 1.827
rms needed for 5 percent of half step: 0.778 nm
wall height: 3 eV
finite-wall gain by formula, steps: 0.238
finite-wall average, discretized, steps: 2.045
nonparabolicity: 0.4 1/eV
nonparabolic step / parabolic step: 1.32
nonparabolic k / parabolic k: 1.077
mobility: 50 cm2/Vs
lifetime broadening hbar/tau: 0.116 eV
temperature: 300 K
thermal energy kT: 0.0259 eV
thermal DOS at exactly L0, steps: 1.979
thermal DOS averaged over window, steps: 1.802
bulk carrier density: 1.03e+20 1/cm3
electron-poor layer per wall: 0.813 nm
relative permittivity: 9
band bending, order of magnitude: 0.068 eV
OK
```
